# Cosine-law vapour sampling in a trench, checked by Hottel's crossed strings: test program

```python
"""
Result under test: for a long trench of aspect ratio a = depth/width, fed by
cosine-law vapour with unit sticking, the mean bottom flux divided by the field
flux is F = sqrt(1+a^2) - a (Hottel's crossed strings).
Sampling the polar angle theta uniformly instead gives a different limit U(a).
Symbols: theta = angle from the trench axis pointing down, phi = azimuth,
psi = direction projected on the cross-section, n = exponent of a cos^n(theta)
flux per solid angle (n = 1 is the cosine law). Lengths in the ray tracer are
in units of the trench width; z points down from the mouth.
"""
import numpy as np
from scipy import constants
from scipy.integrate import dblquad
from scipy.optimize import brentq
from scipy.special import spence

rng = np.random.default_rng(20240)
PI = np.pi


def power_sampler(exponent):
    """Directions with flux per solid angle proportional to cos^exponent."""
    def draw(count):
        normal = (1.0 - rng.random(count)) ** (1.0 / (exponent + 1.0))
        azimuth = 2 * PI * rng.random(count)
        return normal, np.sqrt(1.0 - normal**2) * np.cos(azimuth)
    return draw


def cosine_sampler(count):
    u = rng.random(count)
    azimuth = 2 * PI * rng.random(count)
    return np.sqrt(1.0 - u), np.sqrt(u) * np.cos(azimuth)


def uniform_theta_sampler(count):
    theta = 0.5 * PI * rng.random(count)
    azimuth = 2 * PI * rng.random(count)
    return np.cos(theta), np.sin(theta) * np.cos(azimuth)


def trace(sampler, aspect, count, sticking=1.0):
    """Follow atoms by geometry; return bottom impacts of every atom."""
    impacts = np.zeros(count)
    ids = np.arange(count)
    x, z = rng.random(count), np.zeros(count)
    normal_x, normal_z = np.zeros(count), np.ones(count)
    while ids.size:
        along, across = sampler(ids.size)
        dx = along * normal_x - across * normal_z
        dz = along * normal_z + across * normal_x
        with np.errstate(divide="ignore", invalid="ignore"):
            time_x = np.where(dx > 0, (1.0 - x) / dx, -x / dx)
            time_z = np.where(dz > 0, (aspect - z) / dz, -z / dz)
        level = time_z < time_x
        impacts[ids[level & (dz > 0)]] += 1
        escaped = level & (dz < 0)
        alive = ~escaped & (rng.random(ids.size) >= sticking)
        # Only re-emitted atoms need a new position and surface normal.
        ids, level = ids[alive], level[alive]
        dx, dz = dx[alive], dz[alive]
        old_x, old_z = x[alive], z[alive]
        time_x, time_z = time_x[alive], time_z[alive]
        x = np.where(level, old_x + dx * time_z, np.where(dx > 0, 1.0, 0.0))
        z = np.where(level, aspect, old_z + dz * time_x)
        normal_x = np.where(level, 0.0, np.where(dx > 0, -1.0, 1.0))
        normal_z = np.where(level, -1.0, 0.0)
        sampler = cosine_sampler
    return impacts


def hottel(a):
    return np.sqrt(1 + a * a) - a


def uniform_theta_limit(a):
    root = np.sqrt(1 + a * a)
    q = (root - 1) / a
    chi2 = 0.5 * (spence(1 - q) - spence(1 + q))
    bracket = root * np.arcsinh(a) - a * np.log(2 * a)
    return 1 - 8 * chi2 / PI**2 - 4 * bracket / PI**2


def solid_angle_limit(a):
    return 2 / PI * (np.arctan(1 / a) - 0.5 * a * np.log(1 + 1 / a**2))


def forward_limit(a):
    return 2 / PI * np.arctan(1 / a)


def angular_quadrature(polar_density, a):
    """Bottom fraction from its definition for a density in theta."""
    value, _ = dblquad(
        lambda th, ph: polar_density(th) * (1 - a * np.tan(th) * np.cos(ph)),
        0, PI / 2, 0, lambda ph: np.arctan2(1.0, a * np.cos(ph)),
        epsabs=1e-8, epsrel=1e-8)
    return 2 / PI * value


def surface_integral(a, length):
    """Mouth-to-bottom exchange for a trench of given length/width."""
    value, _ = dblquad(
        lambda y, x: (1 - x) * (1 - y / length)
        * a * a / (PI * (a * a + x * x + y * y) ** 2),
        0, 1, 0, length, epsabs=1e-9, epsrel=1e-9)
    return 4 * value


def strip_flux(mouth, bottom, gap):
    """Mean bottom flux by crossed strings for centred parallel strips."""
    crossed = np.hypot(gap, 0.5 * (mouth + bottom))
    uncrossed = np.hypot(gap, 0.5 * (mouth - bottom))
    return (crossed - uncrossed) / bottom


def zone_balance(a, sticking, zones=100):
    """Diffuse re-emission solved with crossed strings between small zones."""
    s = np.linspace(0, 1, zones + 1)
    left = np.column_stack([0 * s, a * s])
    floor = np.column_stack([s, a + 0 * s])
    right = np.column_stack([1 + 0 * s, a * (1 - s)])
    nodes = np.vstack([left, floor[1:], right[1:], [[0.0, 0.0]]])
    p, q = nodes[:-1], nodes[1:]

    def dist(first, second):
        return np.linalg.norm(first[:, None] - second[None, :], axis=2)

    exchange = 0.5 * (dist(p, p) + dist(q, q) - dist(q, p) - dist(p, q))
    np.fill_diagonal(exchange, 0.0)
    view = exchange / np.linalg.norm(q - p, axis=1)[:, None]
    assert np.allclose(view.sum(axis=1), 1.0, atol=1e-9)
    system = np.eye(3 * zones) - (1 - sticking) * view[:-1, :-1]
    flux = np.linalg.solve(system, view[:-1, -1])
    return flux[:zones], flux[zones:2 * zones].mean()


def check_mean(samples, expected):
    error = samples.std() / np.sqrt(samples.size)
    assert abs(samples.mean() - expected) < 5 * error


# Projected directions: sin(psi) is uniform for n=1, psi is uniform for n=0.
sample_size = 200000
for sampler, law in ((cosine_sampler, "sine"), (power_sampler(0), "angle")):
    along, across = sampler(sample_size)
    psi = np.arctan2(across, along)
    cdf = 0.5 * (1 + np.sin(psi)) if law == "sine" else 0.5 + psi / PI
    ranks = (np.arange(sample_size) + 0.5) / sample_size
    assert np.max(abs(np.sort(cdf) - ranks)) < 2.5 / np.sqrt(sample_size)

# Closed forms against the angular definition and the surface integral.
for a in (0.5, 2.0, 5.0):
    laws = ((lambda th: np.sin(2 * th), hottel),
            (lambda th: 2 / PI, uniform_theta_limit),
            (lambda th: np.sin(th), solid_angle_limit),
            (lambda th: 3 * np.cos(th)**2 * np.sin(th), forward_limit))
    for density, formula in laws:
        assert abs(angular_quadrature(density, a) - formula(a)) < 2e-6
    assert abs(surface_integral(a, np.inf) - hottel(a)) < 1e-6

unequal, _ = dblquad(
    lambda xm, xb: 0.5 * 2.0**2 / (2.0**2 + (xm - xb)**2) ** 1.5,
    -0.5, 0.5, -0.4, 0.4)
assert abs(unequal - strip_flux(0.8, 1.0, 2.0)) < 1e-8

# Limits, sign change, and the always-low result of uniform solid angle.
deep, shallow = 100.0, 0.01
deep_ratio = uniform_theta_limit(deep) / hottel(deep)
deep_law = 4 / PI**2 * (np.log(2 * deep) + 1.5)
assert abs(deep_ratio / deep_law - 1) < 1e-3
shallow_loss = 4 * shallow / PI**2 * (2 - np.log(2 * shallow))
assert abs((1 - uniform_theta_limit(shallow)) / shallow_loss - 1) < 1e-3
scan = np.geomspace(0.01, 100, 2000)
difference = uniform_theta_limit(scan) - hottel(scan)
assert difference[0] < 0 < difference[-1]
assert np.count_nonzero(np.diff(np.sign(difference))) == 1
assert np.all(solid_angle_limit(scan) < hottel(scan))
crossing = brentq(lambda a: uniform_theta_limit(a) - hottel(a), 0.1, 2)

# Ray tracing over several aspect ratios.
count = 500000
print(f"Atoms per Monte Carlo run: {count}")
print("Bottom/field flux: a, Hottel, MC cosine, U, MC uniform, U/Hottel")
runs = {}
for a in (0.5, 1.0, 2.0, 5.0, 10.0):
    good = trace(cosine_sampler, a, count)
    biased = trace(uniform_theta_sampler, a, count)
    check_mean(good, hottel(a))
    check_mean(biased, uniform_theta_limit(a))
    runs[a] = good, biased
    print(f"{a:4.1f} {hottel(a):.5f} {good.mean():.5f} "
          f"{uniform_theta_limit(a):.5f} {biased.mean():.5f} "
          f"{uniform_theta_limit(a) / hottel(a):.4f}")
print(f"Aspect ratio where the bias changes sign: {crossing:.4f}")
print(f"U/Hottel at a = {deep:.0f}: {deep_ratio:.4f}; "
      f"deep-trench law: {deep_law:.4f}")

# Worked example: rough typical size of a narrow interconnect trench.
width_nm, depth_nm, target_nm = 50.0, 100.0, 2.0
aspect = depth_nm / width_nm
true_flux, wrong_flux = hottel(aspect), uniform_theta_limit(aspect)
good, biased = runs[aspect]
crossed_nm = 2 * np.hypot(width_nm, depth_nm)
uncrossed_nm = 2 * depth_nm
assert abs((crossed_nm - uncrossed_nm) / (2 * width_nm) - good.mean()) < 0.004
field_nm = target_nm / true_flux
wrong_field_nm = target_nm / wrong_flux
print("TiN liner example")
print(f"Width, depth, wanted bottom film: {width_nm:.0f}, {depth_nm:.0f}, "
      f"{target_nm:.1f} nm")
print(f"Sum of crossed strings: {crossed_nm:.3f} nm")
print(f"Sum of uncrossed strings: {uncrossed_nm:.3f} nm")
print(f"Bottom/field flux, Hottel: {true_flux:.5f}")
print(f"Bottom/field flux, uniform theta: {wrong_flux:.5f}")
print(f"Relative bias: {100 * (wrong_flux / true_flux - 1):.2f} %")
print(f"Field film needed: {field_nm:.3f} nm")
print(f"Field film prescribed by uniform theta: {wrong_field_nm:.3f} nm")
print(f"Bottom film it really leaves: {wrong_field_nm * true_flux:.3f} nm")

# Random error shrinks with the number of atoms; the bias remains.
sigma_one = np.sqrt(true_flux * (1 - true_flux))
block_scatter = good.reshape(500, 1000).mean(axis=1).std(ddof=1)
assert abs(block_scatter / (sigma_one / np.sqrt(1000)) - 1) < 0.16
print("Atoms, standard error, cosine minus Hottel, uniform minus Hottel")
for size in (1000, 10000, 100000, count):
    print(f"{size:6d} {sigma_one / np.sqrt(size):.5f} "
          f"{good[:size].mean() - true_flux:+.5f} "
          f"{biased[:size].mean() - true_flux:+.5f}")
assert biased.mean() - true_flux > 20 * sigma_one / np.sqrt(count)
needed = (5 * sigma_one / (wrong_flux - true_flux)) ** 2
print(f"Atoms for bias = 5 standard errors: {needed:.0f}")

# Reweighting uniformly drawn polar angles restores the cosine law.
theta = 0.5 * PI * rng.random(count)
azimuth = 2 * PI * rng.random(count)
raw = trace(lambda _: (np.cos(theta), np.sin(theta) * np.cos(azimuth)),
            aspect, count)
weighted = 0.5 * PI * np.sin(2 * theta) * raw
check_mean(weighted, true_flux)
print(f"Uniform theta with weights: {weighted.mean():.5f} "
      f"+/- {weighted.std() / np.sqrt(count):.5f}")

# Other angular laws, also checked by ray tracing.
solid = trace(power_sampler(0), aspect, count)
forward = trace(power_sampler(2), aspect, count)
check_mean(solid, solid_angle_limit(aspect))
check_mean(forward, forward_limit(aspect))
print(f"Uniform solid angle, formula and MC: "
      f"{solid_angle_limit(aspect):.5f}, {solid.mean():.5f}")

print("Neglected effects (bottom/field flux and change from Hottel)")


def show_effect(label, value):
    print(f"{label}: {value:.5f}, {100 * (value / true_flux - 1):+.2f} %")


show_effect("Forward-peaked arrival, n = 2", forward_limit(aspect))

# Sticking below one: zone balance against independent ray tracing.
sticking = 0.9
wall, direct_bottom = zone_balance(aspect, 1.0)
wall_depth = aspect * (np.arange(wall.size) + 0.5) / wall.size
wall_formula = 0.5 * (1 - wall_depth / np.hypot(1, wall_depth))
assert np.max(abs(wall - wall_formula)) < 1e-4
assert abs(direct_bottom - true_flux) < 1e-9
_, reemitted_bottom = zone_balance(aspect, sticking)
bounced = trace(cosine_sampler, aspect, count, sticking)
check_mean(bounced, reemitted_bottom)
show_effect(f"Sticking {sticking:.1f}, diffuse re-emission", reemitted_bottom)
print(f"Same case by ray tracing: {bounced.mean():.5f}")

# Lips grow sideways at half the field rate; the field surface also rises.
steps = 2000
grown_nm = 0.0
for step in range(steps):
    field_now = (step + 0.5) * field_nm / steps
    flux_now = strip_flux(width_nm - field_now, width_nm,
                          depth_nm + field_now - grown_nm)
    grown_nm += flux_now * field_nm / steps
show_effect("Mouth narrowing, average over growth", grown_nm / field_nm)
print(f"Mouth width at the end: {width_nm - field_nm:.2f} nm")
print(f"Bottom film with narrowing: {grown_nm:.3f} nm")

length_nm = 1000.0
finite_flux = surface_integral(aspect, length_nm / width_nm)
assert finite_flux < true_flux
show_effect(f"Finite length {length_nm:.0f} nm", finite_flux)

# Hard-sphere argon estimate; diameter and gas conditions are rough inputs.
pressure_mtorr, gas_kelvin, diameter_nm, throw_mm = 5.0, 300.0, 0.37, 60.0
pressure = pressure_mtorr * 1e-3 * constants.torr
free_path_m = constants.k * gas_kelvin / (
    np.sqrt(2) * PI * (diameter_nm * 1e-9) ** 2 * pressure)
print(f"Argon: {pressure_mtorr:.0f} mTorr, {gas_kelvin:.0f} K, "
      f"diameter {diameter_nm:.2f} nm")
print(f"Mean free path: {free_path_m * 1e3:.1f} mm")
print(f"Trench depth / mean free path: {depth_nm * 1e-9 / free_path_m:.1e}")
print(f"Free paths in a {throw_mm:.0f} mm throw: "
      f"{throw_mm * 1e-3 / free_path_m:.1f}")
print("OK")
```

Output:

```
Atoms per Monte Carlo run: 500000
Bottom/field flux: a, Hottel, MC cosine, U, MC uniform, U/Hottel
 0.5 0.61803 0.61778 0.58939 0.58978 0.9537
 1.0 0.41421 0.41413 0.43317 0.43273 1.0458
 2.0 0.23607 0.23599 0.28951 0.28892 1.2264
 5.0 0.09902 0.09909 0.15379 0.15403 1.5532
10.0 0.04988 0.05020 0.09105 0.09137 1.8256
Aspect ratio where the bias changes sign: 0.7665
U/Hottel at a = 100: 2.7553; deep-trench law: 2.7553
TiN liner example
Width, depth, wanted bottom film: 50, 100, 2.0 nm
Sum of crossed strings: 223.607 nm
Sum of uncrossed strings: 200.000 nm
Bottom/field flux, Hottel: 0.23607
Bottom/field flux, uniform theta: 0.28951
Relative bias: 22.64 %
Field film needed: 8.472 nm
Field film prescribed by uniform theta: 6.908 nm
Bottom film it really leaves: 1.631 nm
Atoms, standard error, cosine minus Hottel, uniform minus Hottel
  1000 0.01343 -0.02507 +0.05693
 10000 0.00425 -0.00677 +0.05483
100000 0.00134 +0.00057 +0.05743
500000 0.00060 -0.00008 +0.05285
Atoms for bias = 5 standard errors: 1579
Uniform theta with weights: 0.23614 +/- 0.00064
Uniform solid angle, formula and MC: 0.15311, 0.15302
Neglected effects (bottom/field flux and change from Hottel)
Forward-peaked arrival, n = 2: 0.29517, +25.03 %
Sticking 0.9, diffuse re-emission: 0.24678, +4.54 %
Same case by ray tracing: 0.24629
Mouth narrowing, average over growth: 0.21089, -10.66 %
Mouth width at the end: 41.53 nm
Bottom film with narrowing: 1.787 nm
Finite length 1000 nm: 0.22081, -6.46 %
Argon: 5 mTorr, 300 K, diameter 0.37 nm
Mean free path: 10.2 mm
Trench depth / mean free path: 9.8e-06
Free paths in a 60 mm throw: 5.9
OK
```
